# The two-layer ONIOM energy, its gradient and the substituent-value test: a program that tests the result

```python
"""Two-layer ONIOM: energy, gradient and substituent-value test.

Result under test:
  E_ONIOM = E_low(real) + E_high(model) - E_low(model)
  grad E_ONIOM = grad E_low(real)
                 + J^T [grad E_high(model) - grad E_low(model)]
  E_ONIOM - E_high(real) = S_low - S_high,  S = E(real) - E(model)
J is the Jacobian of the model coordinates (link atom included) with respect
to the real coordinates. The error is also minus the integral of the mixed
size-method derivative of the energy, tested on a small Hamiltonian.
Real systems: X-CH2-NH2 and X-CH2-NH3(+); model: the X group replaced by H.
Coordinates are in bohr and energies in hartree unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
KJMOL = (constants.physical_constants["Hartree energy"][0]
         * constants.N_A / 1000.0)

# ---- 1. Corner error as an integrated cross response ---------------------
# Two electrons, two sites, singlet states; hopping t, site offset delta
# (changed by the substituent), repulsion U (changed by the method), in eV.
t_hop = 1.0
delta_model, delta_real = 1.0, 2.0
u_low, u_high = 2.0, 4.0
d_size = np.diag([-1.0, 0.0, 1.0])
d_method = np.diag([1.0, 0.0, 1.0])


def two_site_states(delta, u):
    c = -np.sqrt(2.0) * t_hop
    h = np.array([[u - delta, c, 0.0], [c, 0.0, c], [0.0, c, u + delta]])
    return np.linalg.eigh(h)


def cross_response(delta, u):
    e, v = two_site_states(delta, u)
    b = v.T @ d_size @ v
    c = v.T @ d_method @ v
    return 2.0 * sum(b[0, k] * c[k, 0] / (e[0] - e[k]) for k in (1, 2))


def ground(delta, u):
    return two_site_states(delta, u)[0][0]


toy_oniom = (ground(delta_real, u_low) + ground(delta_model, u_high)
             - ground(delta_model, u_low))
toy_exact = ground(delta_real, u_high)
toy_error = toy_oniom - toy_exact
nodes, weights = np.polynomial.legendre.leggauss(24)
half_d, half_u = (delta_real - delta_model) / 2, (u_high - u_low) / 2
mid_d, mid_u = (delta_real + delta_model) / 2, (u_high + u_low) / 2
toy_integral = half_d * half_u * sum(
    wa * wb * cross_response(mid_d + half_d * a, mid_u + half_u * b)
    for a, wa in zip(nodes, weights) for b, wb in zip(nodes, weights))
assert abs(toy_error + toy_integral) < 1e-9
assert abs(toy_error) > 1e-3

print(f"Two-site t, delta model/real: {t_hop:.1f}, "
      f"{delta_model:.1f}/{delta_real:.1f} eV")
print(f"Two-site U low/high: {u_low:.1f}/{u_high:.1f} eV")
print(f"Two-site ONIOM energy: {toy_oniom:.6f} eV")
print(f"Two-site high real energy: {toy_exact:.6f} eV")
print(f"Two-site ONIOM error: {toy_error:.6f} eV")
print(f"Minus integrated cross response: {-toy_integral:.6f} eV")

# ---- 2. Molecules --------------------------------------------------------
R_CC, R_CN, R_CH, R_NH, R_CF = 1.53, 1.47, 1.09, 1.02, 1.35  # angstrom
RATIO = R_CH / R_CC
KEPT, REMOVED = 0, 1          # the two carbon atoms of the cut bond
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
TETRA = TETRA / np.sqrt(3.0)


def build(ends, charge):
    """Staggered X-CH2-NH2 (charge 0) or X-CH2-NH3 (charge 1)."""
    n_pos, c2_pos = R_CN * TETRA[0], R_CC * TETRA[1]
    symbols = ["C", "C", "N", "H", "H", "H", "H"]
    xyz = [np.zeros(3), c2_pos, n_pos, R_CH * TETRA[2], R_CH * TETRA[3],
           n_pos - R_NH * TETRA[2], n_pos - R_NH * TETRA[3]]
    for atom, direction in zip(ends, (0, 2, 3)):
        length = R_CF if atom == "F" else R_CH
        symbols.append(atom)
        xyz.append(c2_pos - length * TETRA[direction])
    if charge == 1:
        symbols.append("H")
        xyz.append(n_pos - R_NH * TETRA[1])
    return symbols, np.array(xyz) / BOHR


def link_atom(xyz, rule, value):
    """Link position and its derivative with respect to the removed atom."""
    bond = xyz[REMOVED] - xyz[KEPT]
    if rule == "ratio":
        return xyz[KEPT] + value * bond, value * np.eye(3)
    r = np.linalg.norm(bond)
    u = bond / r
    return xyz[KEPT] + value * u, value / r * (np.eye(3) - np.outer(u, u))


def model_part(symbols, xyz, charge, rule="ratio", value=RATIO):
    kept = [0, 2, 3, 4, 5, 6] + ([10] if charge == 1 else [])
    position, block = link_atom(xyz, rule, value)
    return ([symbols[i] for i in kept] + ["H"],
            np.vstack([xyz[kept], position]), kept, block)


def mean_field(symbols, xyz, charge, basis):
    mol = gto.M(atom=list(zip(symbols, xyz.tolist())), unit="Bohr",
                basis=basis, charge=charge, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.kernel()
    assert mf.converged
    return mf


def low_energy(symbols, xyz, charge):
    return mean_field(symbols, xyz, charge, "sto-3g").e_tot


def high_energies(symbols, xyz, charge):
    mf = mean_field(symbols, xyz, charge, "6-31g")
    return mf.e_tot, mf.e_tot + mp.MP2(mf).kernel()[0]


def oniom_energy(symbols, xyz, charge, rule, value):
    ms, mx, _, _ = model_part(symbols, xyz, charge, rule, value)
    return (low_energy(symbols, xyz, charge)
            + high_energies(ms, mx, charge)[1] - low_energy(ms, mx, charge))


# ---- 3. Gradient of ethylamine, MP2/6-31G : HF/STO-3G --------------------
symbols, xyz = build("HHH", 0)
bond = xyz[REMOVED] - xyz[KEPT]
bond_length = np.linalg.norm(bond)
unit = bond / bond_length
ms, mx, kept, _ = model_part(symbols, xyz, 0)
real_low_grad = mean_field(symbols, xyz, 0,
                           "sto-3g").nuc_grad_method().kernel()
model_low_grad = mean_field(ms, mx, 0, "sto-3g").nuc_grad_method().kernel()
mp2_model = mp.MP2(mean_field(ms, mx, 0, "6-31g"))
mp2_model.kernel()
model_high_grad = mp2_model.nuc_grad_method().kernel()
difference = model_high_grad - model_low_grad
link_difference = difference[-1]


def assemble(block):
    total = real_low_grad.copy()
    total[kept] += difference[:-1]
    total[KEPT] += (np.eye(3) - block).T @ link_difference
    total[REMOVED] += block.T @ link_difference
    return total


rules = {"ratio": RATIO, "distance": RATIO * bond_length}
gradients = {name: assemble(link_atom(xyz, name, value)[1])
             for name, value in rules.items()}
dropped = real_low_grad.copy()
dropped[kept] += difference[:-1]

move_removed = np.zeros_like(xyz)
move_removed[REMOVED] = unit
move_kept = np.zeros_like(xyz)
move_kept[KEPT] = unit
move_all = np.random.default_rng(7).normal(size=xyz.shape)
move_all /= np.linalg.norm(move_all)


def numerical_slope(direction, rule, step=0.004):
    plus, minus = (oniom_energy(symbols, xyz + s * step * direction, 0,
                                rule, rules[rule]) for s in (1, -1))
    return (plus - minus) / (2 * step)


print(f"C-C, C-N, C-H: {R_CC}, {R_CN}, {R_CH} angstrom")
print(f"N-H, C-F: {R_NH}, {R_CF} angstrom")
print(f"Link ratio g: {RATIO:.6f} (no unit)")
print("Gradient: ethylamine, MP2/6-31G : HF/STO-3G")
cases = [("ratio", "move C2 on bond", move_removed),
         ("ratio", "move C1 on bond", move_kept),
         ("ratio", "move all atoms", move_all),
         ("distance", "move C2 on bond", move_removed),
         ("distance", "move all atoms", move_all)]
slopes = {}
for rule, label, direction in cases:
    formula = np.sum(gradients[rule] * direction)
    numeric = numerical_slope(direction, rule)
    slopes[rule, label] = numeric
    # central difference error is a few 1e-6 hartree/bohr at this step
    assert abs(formula - numeric) < 1.5e-5, (rule, label, formula, numeric)
    print(f"{rule}, {label}: formula {formula:.6f}, "
          f"numeric {numeric:.6f} hartree/bohr")

dropped_slope = np.sum(dropped * move_removed)
assert abs(dropped_slope - slopes["ratio", "move C2 on bond"]) > 1e-4
for total in gradients.values():
    assert np.abs(total.sum(axis=0)).max() < 1e-5
    assert np.abs(np.cross(xyz, total).sum(axis=0)).max() < 1e-5
dropped_net = np.linalg.norm(dropped.sum(axis=0))
assert dropped_net > 1e-4
print(f"Link force dropped, C2 slope: {dropped_slope:.6f} hartree/bohr")
print(f"Link force dropped, net gradient: {dropped_net:.6f} hartree/bohr")
print(f"Link gradient difference on bond: "
      f"{link_difference @ unit:.6f} hartree/bohr")

ratio_formula = bond @ link_difference
ratio_step = 0.001
ratio_energies = []
for sign in (1, -1):
    s_, x_, _, _ = model_part(symbols, xyz, 0, "ratio",
                              RATIO + sign * ratio_step)
    ratio_energies.append(high_energies(s_, x_, 0)[1]
                          - low_energy(s_, x_, 0))
ratio_numeric = (ratio_energies[0] - ratio_energies[1]) / (2 * ratio_step)
# the derivative is scaled by the bond length, so its tolerance is too
assert abs(ratio_formula - ratio_numeric) < 4e-5
print(f"dE/dg: formula {ratio_formula:.5f}, "
      f"numeric {ratio_numeric:.5f} hartree")

# ---- 4. Substituent-value test on vertical proton affinities -------------
HIGH, LOWS = "MP2/6-31G", ("HF/STO-3G", "HF/6-31G")


def all_levels(symbols, xyz, charge):
    hf, mp2 = high_energies(symbols, xyz, charge)
    return {HIGH: mp2, "HF/6-31G": hf,
            "HF/STO-3G": low_energy(symbols, xyz, charge)}


model = {}
for charge in (0, 1):
    s_, x_ = build("HHH", charge)
    ms, mx, _, _ = model_part(s_, x_, charge)
    model[charge] = all_levels(ms, mx, charge)
model_affinity = {k: (model[0][k] - model[1][k]) * KJMOL for k in model[0]}
for level, value in model_affinity.items():
    print(f"Model affinity {level}: {value:.2f} kJ/mol")

for name, ends in (("CH3", "HHH"), ("CH2F", "FHH"), ("CF3", "FFF")):
    real = {q: all_levels(*build(ends, q), q) for q in (0, 1)}
    affinity = {k: (real[0][k] - real[1][k]) * KJMOL for k in real[0]}
    if name == "CH3":
        low = "HF/STO-3G"
        for q, state in ((0, "neutral"), (1, "cation")):
            total = real[q][low] + model[q][HIGH] - model[q][low]
            print(f"{state} low real, low model: {real[q][low]:.6f}, "
                  f"{model[q][low]:.6f} hartree")
            print(f"{state} high model, high real: {model[q][HIGH]:.6f}, "
                  f"{real[q][HIGH]:.6f} hartree")
            print(f"{state} ONIOM, error: {total:.6f}, "
                  f"{total - real[q][HIGH]:.6f} hartree")
    s_high = affinity[HIGH] - model_affinity[HIGH]
    print(f"{name} {HIGH}: affinity {affinity[HIGH]:.2f}, "
          f"S {s_high:.2f} kJ/mol")
    for low in LOWS:
        oniom = {q: real[q][low] + model[q][HIGH] - model[q][low]
                 for q in (0, 1)}
        oniom_affinity = (oniom[0] - oniom[1]) * KJMOL
        oniom_error = oniom_affinity - affinity[HIGH]
        low_error = affinity[low] - affinity[HIGH]
        s_low = affinity[low] - model_affinity[low]
        if low == "HF/STO-3G":
            assert abs(oniom_error) < abs(low_error)
        print(f"{name} {low}: affinity {affinity[low]:.2f}, "
              f"S {s_low:.2f} kJ/mol")
        print(f"  ONIOM {oniom_affinity:.2f}, error {oniom_error:.2f}, "
              f"low-only error {low_error:.2f} kJ/mol")

print("verified")
```

It prints:

```
Two-site t, delta model/real: 1.0, 1.0/2.0 eV
Two-site U low/high: 2.0/4.0 eV
Two-site ONIOM energy: -1.139995 eV
Two-site high real energy: -0.962389 eV
Two-site ONIOM error: -0.177606 eV
Minus integrated cross response: -0.177606 eV
C-C, C-N, C-H: 1.53, 1.47, 1.09 angstrom
N-H, C-F: 1.02, 1.35 angstrom
Link ratio g: 0.712418 (no unit)
Gradient: ethylamine, MP2/6-31G : HF/STO-3G
ratio, move C2 on bond: formula -0.014781, numeric -0.014784 hartree/bohr
ratio, move C1 on bond: formula -0.004516, numeric -0.004513 hartree/bohr
ratio, move all atoms: formula -0.004447, numeric -0.004447 hartree/bohr
distance, move C2 on bond: formula -0.010194, numeric -0.010198 hartree/bohr
distance, move all atoms: formula -0.004143, numeric -0.004143 hartree/bohr
Link force dropped, C2 slope: -0.010194 hartree/bohr
Link force dropped, net gradient: 0.006439 hartree/bohr
Link gradient difference on bond: -0.006437 hartree/bohr
dE/dg: formula -0.01861, numeric -0.01861 hartree
Model affinity MP2/6-31G: 968.74 kJ/mol
Model affinity HF/6-31G: 970.03 kJ/mol
Model affinity HF/STO-3G: 1116.01 kJ/mol
neutral low real, low model: -132.611993, -94.030583 hartree
neutral high model, high real: -95.373376, -134.486607 hartree
neutral ONIOM, error: -133.954786, 0.531821 hartree
cation low real, low model: -133.042546, -94.455648 hartree
cation high model, high real: -95.742348, -134.858893 hartree
cation ONIOM, error: -134.329247, 0.529646 hartree
CH3 MP2/6-31G: affinity 977.44, S 8.70 kJ/mol
CH3 HF/STO-3G: affinity 1130.42, S 14.41 kJ/mol
  ONIOM 983.15, error 5.71, low-only error 152.98 kJ/mol
CH3 HF/6-31G: affinity 981.88, S 11.85 kJ/mol
  ONIOM 980.58, error 3.15, low-only error 4.44 kJ/mol
CH2F MP2/6-31G: affinity 931.84, S -36.90 kJ/mol
CH2F HF/STO-3G: affinity 1103.59, S -12.41 kJ/mol
  ONIOM 956.32, error 24.48, low-only error 171.75 kJ/mol
CH2F HF/6-31G: affinity 931.71, S -38.32 kJ/mol
  ONIOM 930.42, error -1.42, low-only error -0.13 kJ/mol
CF3 MP2/6-31G: affinity 897.11, S -71.62 kJ/mol
CF3 HF/STO-3G: affinity 1075.21, S -40.80 kJ/mol
  ONIOM 927.94, error 30.82, low-only error 178.09 kJ/mol
CF3 HF/6-31G: affinity 887.72, S -82.31 kJ/mol
  ONIOM 886.43, error -10.69, low-only error -9.39 kJ/mol
verified
```
